# Percolation and the density dependence of hopping conductivity at random sites: a numerical check

```python
# Result under test: for random sites of density n in three dimensions with
# hop rates w0*exp(-2r/a), the conductivity falls as exp(-C/(a n^(1/3))),
# C = 2*(3*Bc/(4 pi))^(1/3) = 1.73, with Bc = 2.7 the critical mean number of
# bonds per site.
# Symbols: a decay length, r distance, x = 2/(a n^(1/3)), s(x) conductivity of
# the network with bond conductance exp(-x r), lengths in units of n^(-1/3).
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from scipy.spatial import cKDTree

rng = np.random.default_rng(2718)
BOND_NUMBER = 2.7
radius_c = (3 * BOND_NUMBER / (4 * np.pi)) ** (1 / 3)
coefficient = 2 * radius_c


def random_network(count, reach):
    """Random sites at unit density in a periodic cube, bonds up to reach."""
    side = count ** (1 / 3)
    pos = rng.random((count, 3)) * side
    pairs = cKDTree(pos, boxsize=side).query_pairs(reach, output_type="ndarray")
    i, j = pairs[:, 0], pairs[:, 1]
    raw = pos[j] - pos[i]
    images = np.rint(raw / side)
    disp = raw - images * side
    # one integer encodes the three periodic-image shifts of a bond
    code = np.rint(-images @ np.array([1.0, 1e3, 1e6])).astype(int)
    return i, j, disp, np.linalg.norm(disp, axis=1), code


def wrapping_threshold(count, i, j, code, weight):
    """Add bonds by rising weight; return the weight at which a cluster
    first closes on itself around the periodic box."""
    parent, offset, size = list(range(count)), [0] * count, [1] * count

    def find(k):
        path = []
        while parent[k] != k:
            path.append(k)
            k = parent[k]
        total = 0
        for node in reversed(path):
            total += offset[node]
            offset[node] = total
            parent[node] = k
        return k

    order = np.argsort(weight)
    for p, q, shift, w in zip(i[order].tolist(), j[order].tolist(),
                              code[order].tolist(), weight[order].tolist()):
        root_p, root_q = find(p), find(q)
        gap = offset[p] + shift - offset[q]
        if root_p == root_q:
            if gap != 0:
                return w
        elif size[root_p] >= size[root_q]:
            parent[root_q], offset[root_q] = root_p, gap
            size[root_p] += size[root_q]
        else:
            parent[root_p], offset[root_p] = root_q, -gap
            size[root_q] += size[root_p]
    raise AssertionError("no wrapping cluster within the bond reach")


def voltage_drops(count, i, j, disp, g, leak=0.0):
    """Solve Kirchhoff's equations for a unit field along each axis.
    Returns a function giving the voltage drop on any set of bonds."""
    lap = np.zeros((count, count))
    lap[i, j] = -g
    lap[j, i] = -g
    np.fill_diagonal(lap, -lap.sum(axis=1) + leak)
    if leak == 0.0:
        lap[0, 0] *= 2  # fixes the free constant of the potential
    source = np.zeros((count, disp.shape[1]))
    np.add.at(source, i, -g[:, None] * disp)
    np.add.at(source, j, g[:, None] * disp)
    phi = cho_solve(cho_factor(lap), source)
    return lambda p, q, d: phi[p] - phi[q] + d


# --- 1. hopping with single occupancy behaves as a resistor network ---------
ring_sites, particles, ring_length = 5, 2, 5.0
ring_pos = np.sort(rng.random(ring_sites)) * ring_length
ri, rj = np.triu_indices(ring_sites, 1)
ring_d = ring_pos[rj] - ring_pos[ri]
ring_d -= ring_length * np.rint(ring_d / ring_length)
ring_w = np.exp(-2 * np.abs(ring_d) / 1.0)
states = list(itertools.combinations(range(ring_sites), particles))
index = {state: k for k, state in enumerate(states)}


def ring_current(u):
    """Exact steady particle current; u = e*field/kT."""
    gen = np.zeros((len(states), len(states)))
    flow = np.zeros(len(states))
    for state in states:
        k = index[state]
        for p, q, d, w in zip(ri, rj, ring_d, ring_w):
            for start, end, step in ((p, q, d), (q, p, -d)):
                if start in state and end not in state:
                    new = tuple(sorted((set(state) - {start}) | {end}))
                    rate = w * np.exp(u * step / 2)
                    gen[index[new], k] += rate
                    gen[k, k] -= rate
                    flow[k] += rate * step / ring_length
    gen[-1, :] = 1.0
    rhs = np.zeros(len(states))
    rhs[-1] = 1.0
    return flow @ np.linalg.solve(gen, rhs)


u_small = 1e-3
ring_exact = (ring_current(u_small) - ring_current(-u_small)) / (2 * u_small)
drop = voltage_drops(ring_sites, ri, rj, ring_d[:, None], ring_w)(
    ri, rj, ring_d[:, None])[:, 0]
# at fixed particle number f(1-f) becomes K(N-K)/(N(N-1))
occupancy = particles * (ring_sites - particles) / (
    ring_sites * (ring_sites - 1))
ring_resistor = occupancy * np.sum(ring_w * drop ** 2) / ring_length
assert abs(ring_exact / ring_resistor - 1) < 1e-5

# --- 2. percolation threshold of random sites -------------------------------
threshold_rows = []
for count, samples in ((1000, 60), (8000, 30)):
    bonds = []
    for _ in range(samples):
        i, j, disp, r, code = random_network(count, 1.15)
        r_wrap = wrapping_threshold(count, i, j, code, r)
        bonds.append(4 * np.pi / 3 * r_wrap ** 3)
    threshold_rows.append((count, np.mean(bonds),
                           np.std(bonds, ddof=1) / np.sqrt(samples)))
bond_sim = threshold_rows[-1][1]
# tolerance: sampling error, finite box, and rounding of the value 2.7
assert abs(bond_sim - BOND_NUMBER) < 0.12

# --- 3. example: half-compensated n-type GaAs, rough values -----------------
permittivity, mass, temperature = 13.0, 0.067, 2.0
densities = np.array([1e15, 2e15, 4e15])  # cm^-3
attempt_rate, band_mobility, field = 1e12, 1e4, 1.0  # 1/s, cm2/Vs, V/cm
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
rydberg_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
a_nm = bohr_nm * permittivity / mass
binding_ev = rydberg_ev * mass / permittivity ** 2
kt_ev = const.k * temperature / const.e
spacing_nm = densities ** (-1 / 3) * 1e7
x_values = 2 * spacing_nm / a_nm
exponents = coefficient * spacing_nm / a_nm
width_ev = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                      * spacing_nm * 1e-9)

# --- 4. Kirchhoff solution, two-sided bounds, energy spread -----------------
count, samples, r_long, r_short = 1500, 10, 1.0, 0.72
log_s, log_low, log_up = [], [], []
pair_bonds, nearest, plain, spread = [], [], [], []
for _ in range(samples):
    i, j, disp, r, code = random_network(count, 2.4)
    pair_bonds.append(2 * np.sum(r < radius_c) / count)
    near = np.full(count, np.inf)
    np.minimum.at(near, i, r)
    np.minimum.at(near, j, r)
    nearest.append(near.mean())
    # lower bound: only bonds below r_long, all with equal conductance
    m = r < r_long
    d_low = voltage_drops(count, i[m], j[m], disp[m], np.ones(m.sum()),
                          leak=1e-8)(i[m], j[m], disp[m])
    low_const = np.sum(d_low ** 2) / (3 * count)
    # upper bound: trial potential constant on clusters of bonds below r_short
    m = r < r_short
    trial = voltage_drops(count, i[m], j[m], disp[m], np.ones(m.sum()),
                          leak=1e-8)
    assert np.abs(trial(i[m], j[m], disp[m])).max() < 1e-4
    d_up = trial(i[~m], j[~m], disp[~m])
    up_const = np.sum(np.exp(-x_values.min() * (r[~m] - r_short))[:, None]
                      * d_up ** 2) / (3 * count)
    row = []
    for x in x_values:
        g = np.exp(-x * r)
        drop = voltage_drops(count, i, j, disp, g)(i, j, disp)
        power = np.sum(g[:, None] * drop ** 2) / (3 * count)
        flow = np.sum(g[:, None] * drop * disp) / (3 * count)
        assert abs(flow / power - 1) < 1e-4  # current is conserved
        assert low_const * np.exp(-x * r_long) <= power
        assert power <= up_const * np.exp(-x * r_short)
        row.append(np.log(power))
    log_s.append(row)
    log_low.append(np.log(low_const) - x_values * r_long)
    log_up.append(np.log(up_const) - x_values * r_short)
    # combined distance and energy exponent, Fermi level at zero energy
    plain.append(x_values * wrapping_threshold(count, i, j, code, r))
    level = rng.standard_normal(count)
    cost = (np.abs(level[i]) + np.abs(level[j])
            + np.abs(level[i] - level[j])) / 2
    row = []
    for x, w in zip(x_values, width_ev):
        xi = wrapping_threshold(count, i, j, code, x * r + cost * w / kt_ev)
        assert xi < x * 2.4  # no omitted longer bond could matter
        row.append(xi)
    spread.append(row)

log_s = np.mean(log_s, axis=0)
log_low, log_up = np.mean(log_low, axis=0), np.mean(log_up, axis=0)
plain, spread = np.mean(plain, axis=0), np.mean(spread, axis=0)
shift = spread - plain
assert abs(np.mean(pair_bonds) / BOND_NUMBER - 1) < 0.03
mean_near = quad(lambda t: np.exp(-4 * np.pi * t ** 3 / 3), 0, np.inf)[0]
assert abs(np.mean(nearest) / mean_near - 1) < 0.02
slope = -np.polyfit(x_values, log_s, 1)[0]
# a prefactor that is a power of x shifts the slope by order 1/x
assert abs(slope / radius_c - 1) < 0.12
assert abs(slope - radius_c) < abs(slope - mean_near) / 3

# --- 5. conductivities and sizes of neglected effects -----------------------
unit_sigma = (const.e * attempt_rate * 0.25 / kt_ev) / (spacing_nm * 1e-7)
sigma_equal = unit_sigma * np.exp(log_s)
sigma_spread = sigma_equal * np.exp(-shift)
band_states = 2 * (2 * np.pi * mass * const.m_e * const.k * temperature
                   / const.h ** 2) ** 1.5 * 1e-6
band_density = band_states / 2 * np.exp(-binding_ev / kt_ev)
sigma_band = const.e * band_density * band_mobility
rc_nm = radius_c * spacing_nm
hop_field = field * rc_nm[0] * 1e-7 / kt_ev

print(f"critical radius from Bc=2.7: {radius_c:.4f} n^(-1/3)")
print(f"coefficient C: {coefficient:.4f}")
print(f"ring current, master equation: {ring_exact:.6f} (model units)")
print(f"ring current, resistor network: {ring_resistor:.6f} (model units)")
for c, b, err in threshold_rows:
    print(f"simulated Bc, {c} sites: {b:.3f} +- {err:.3f}")
print(f"C from simulated Bc: {2 * (3 * bond_sim / 4 / np.pi) ** (1 / 3):.3f}")
print(f"counted bonds per site at r_c: {np.mean(pair_bonds):.3f}")
print(f"mean nearest-neighbour distance: {mean_near:.4f} n^(-1/3)")
print(f"slope -d ln s/dx from Kirchhoff: {slope:.4f}")
print(f"slope times 2, to compare with C: {2 * slope:.3f}")
print(f"bound radii r2, r1: {r_short:.2f}, {r_long:.2f} n^(-1/3)")
print(f"inputs: permittivity {permittivity:.0f}, mass {mass:.3f} m_e, "
      f"T {temperature:.0f} K")
print(f"decay length a: {a_nm:.2f} nm")
print(f"donor binding energy: {binding_ev * 1e3:.2f} meV")
print(f"kT: {kt_ev * 1e3:.4f} meV")
for k, n in enumerate(densities):
    print(f"density {n:.0e} cm^-3:")
    print(f"  n^(-1/3) {spacing_nm[k]:.1f} nm, r_c {rc_nm[k]:.1f} nm")
    print(f"  a n^(1/3) {a_nm / spacing_nm[k]:.3f}, x {x_values[k]:.2f}")
    print(f"  exponent C/(a n^(1/3)): {exponents[k]:.2f}")
    print(f"  ln s: lower {log_low[k]:.2f}, network {log_s[k]:.2f}, "
          f"upper {log_up[k]:.2f}")
    print(f"  energy width {width_ev[k] * 1e3:.2f} meV, "
          f"added exponent {shift[k]:.2f}")
    print(f"  sigma, equal energies: {sigma_equal[k]:.2e} S/cm")
    print(f"  sigma, spread energies (threshold shift only): {sigma_spread[k]:.2e} S/cm")
print(f"sigma ratio 4e15/1e15, exponential only: "
      f"{np.exp(exponents[0] - exponents[2]):.0f}")
print(f"sigma ratio 4e15/1e15, network, equal energies: "
      f"{sigma_equal[2] / sigma_equal[0]:.0f}")
print(f"sigma ratio 4e15/1e15, spread energies (threshold shift only): "
      f"{sigma_spread[2] / sigma_spread[0]:.3g}")
print(f"ratio divided by, if rate has (r/a)^2, estimated at r_c: "
      f"{(rc_nm[0] / rc_nm[2]) ** 2:.2f}")
print(f"rough inputs: w0 {attempt_rate:.0e} 1/s, band mobility "
      f"{band_mobility:.0e} cm2/Vs")
print(f"band conductivity: {sigma_band:.1e} S/cm")
print(f"field {field:.0f} V/cm: e F r_c/kT at 1e15 cm^-3: {hop_field:.3f}")
print(f"same over the length r_c*exponent: {hop_field * exponents[0]:.2f}")
print("finished without a failed check")
```

It prints:

```
critical radius from Bc=2.7: 0.8638 n^(-1/3)
coefficient C: 1.7276
ring current, master equation: 0.040824 (model units)
ring current, resistor network: 0.040824 (model units)
simulated Bc, 1000 sites: 2.795 +- 0.025
simulated Bc, 8000 sites: 2.734 +- 0.018
C from simulated Bc: 1.735
counted bonds per site at r_c: 2.691
mean nearest-neighbour distance: 0.5540 n^(-1/3)
slope -d ln s/dx from Kirchhoff: 0.9248
slope times 2, to compare with C: 1.850
bound radii r2, r1: 0.72, 1.00 n^(-1/3)
inputs: permittivity 13, mass 0.067 m_e, T 2 K
decay length a: 10.27 nm
donor binding energy: 5.39 meV
kT: 0.1723 meV
density 1e+15 cm^-3:
  n^(-1/3) 100.0 nm, r_c 86.4 nm
  a n^(1/3) 0.103, x 19.48
  exponent C/(a n^(1/3)): 16.83
  ln s: lower -21.76, network -18.83, upper -16.08
  energy width 1.11 meV, added exponent 6.36
  sigma, equal energies: 1.55e-07 S/cm
  sigma, spread energies (threshold shift only): 2.69e-10 S/cm
density 2e+15 cm^-3:
  n^(-1/3) 79.4 nm, r_c 68.6 nm
  a n^(1/3) 0.129, x 15.46
  exponent C/(a n^(1/3)): 13.35
  ln s: lower -17.74, network -15.14, upper -13.19
  energy width 1.40 meV, added exponent 7.10
  sigma, equal energies: 7.77e-06 S/cm
  sigma, spread energies (threshold shift only): 6.43e-09 S/cm
density 4e+15 cm^-3:
  n^(-1/3) 63.0 nm, r_c 54.4 nm
  a n^(1/3) 0.163, x 12.27
  exponent C/(a n^(1/3)): 10.60
  ln s: lower -14.55, network -12.16, upper -10.89
  energy width 1.76 meV, added exponent 7.39
  sigma, equal energies: 1.93e-04 S/cm
  sigma, spread energies (threshold shift only): 1.20e-07 S/cm
sigma ratio 4e15/1e15, exponential only: 506
sigma ratio 4e15/1e15, network, equal energies: 1249
sigma ratio 4e15/1e15, spread energies (threshold shift only): 445
ratio divided by, if rate has (r/a)^2, estimated at r_c: 2.52
rough inputs: w0 1e+12 1/s, band mobility 1e+04 cm2/Vs
band conductivity: 4.9e-15 S/cm
field 1 V/cm: e F r_c/kT at 1e15 cm^-3: 0.050
same over the length r_c*exponent: 0.84
finished without a failed check
```
